# Detecting constitutional supersaturation beside a planar ternary interface: verification in Python

```python
"""
Result under test: beside a planar interface in a ternary couple, the virtual
single-phase path enters the two-phase field exactly when its excess g over the
phase boundary is positive at an interior stationary point. With a
constant diffusion matrix and a straight phase boundary, this equals a positive
interface slope of g in a shrinking or static phase; in a growing phase
entry can be detached from the interface and missed by the slope.
Each phase has a constant matrix except in the results labelled local-D.
Symbols: x = mole fractions of components 1, 2 (3 is the remainder);
K = beta/alpha partition ratios; lam = position/sqrt(time), um/s^0.5;
eta = interface value of lam; m = lam directed into the phase considered;
g = sum(c*x)-1 with c = K in alpha and 1/K in beta.
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import k as BOLTZ, e as CHARGE
from scipy.linalg import solve_banded
from scipy.optimize import root, brentq, minimize
from scipy.special import erfc

K = np.array([3.0, 1.0, 0.5])
TRACER = np.array([0.010, 0.001, 0.002])      # um^2/s
SCALE = np.sqrt(TRACER.max())                 # um/s^0.5
TEMPERATURE = 1500.0                          # K
HOURS = 100.0
ROOT_TIME = np.sqrt(HOURS * 3600)             # s^0.5
GAMMA = 0.2                                   # J/m^2, rough input
ATOM_VOLUME = 0.011e-27                       # m^3, rough input


def full(x):
    return np.array([x[0], x[1], 1 - x[0] - x[1]])


def tie_line(x2):
    x1 = (1 - K[2] - (K[1] - K[2]) * x2) / (K[0] - K[2])
    alpha = np.array([x1, x2])
    return alpha, K[:2] * alpha


def darken(x):
    x = np.asarray(x)
    return np.diag(TRACER[:2]) - x[..., :, None] * (TRACER[:2] - TRACER[2])


REF_A, REF_B = tie_line(0.30)
D_A, D_B = darken(REF_A), darken(REF_B)


def excess(x, c):
    return x[..., 0] * (c[0] - c[2]) + x[..., 1] * (c[1] - c[2]) + c[2] - 1


def eigenmodes(D):
    d, V = np.linalg.eig(D)
    assert np.all(np.isreal(d)) and np.all(np.real(d) > 0)
    order = np.argsort(-np.real(d))
    return np.real(d)[order], np.real(V)[:, order]


def mode_rate(d, m0):
    z = m0 / (2 * np.sqrt(d))
    return np.exp(-z * z) / (np.sqrt(np.pi * d) * erfc(z))


def mode_shape(m, d, m0):
    m = np.asarray(m, float)[..., None]
    return 1 - erfc(m / (2 * np.sqrt(d))) / erfc(m0 / (2 * np.sqrt(d)))


def stationary_peak(A, d, m0):
    """Highest g at stationary points inside the phase (d sorted fast, slow)."""
    B = A / (np.sqrt(np.pi * d) * erfc(m0 / (2 * np.sqrt(d))))
    if B[0] * B[1] >= 0 or -B[1] / B[0] < 1:
        return -np.inf, np.nan
    m = 2 * np.sqrt(np.log(-B[1] / B[0]) / (1 / d[1] - 1 / d[0]))
    points = [s for s in (-m, m) if s > m0]
    if not points:
        return -np.inf, np.nan
    return max((float(mode_shape(s, d, m0) @ A), s) for s in points)


def make_side(sign, eta, x_int, x_end, D, c):
    d, V = eigenmodes(D)
    amp = np.linalg.solve(V, x_end - x_int)
    m0 = sign * eta
    q = np.array([c[0] - c[2], c[1] - c[2]])
    A = (q @ V) * amp
    gradient = V @ (mode_rate(d, m0) * amp)
    peak, where = stationary_peak(A, d, m0)
    return SimpleNamespace(sign=sign, m0=m0, d=d, V=V, amp=amp, A=A, c=c, D=D,
                           x_int=x_int, x_end=x_end, gradient=gradient,
                           slope=float(q @ gradient), peak=peak, where=where)


def composition(side, m):
    return side.x_int + (mode_shape(m, side.d, side.m0) * side.amp) @ side.V.T


def solve_couple(x_left, x_right):
    x_left, x_right = np.array(x_left), np.array(x_right)
    assert excess(x_left, K) < 0 and excess(x_right, 1 / K) < 0

    def sides(u):
        xa, xb = tie_line(u[0])
        eta = u[1] * SCALE
        return (make_side(-1, eta, xa, x_left, D_A, K),
                make_side(1, eta, xb, x_right, D_B, 1 / K))

    def balance(u):
        a, b = sides(u)
        jump = (b.x_int - a.x_int) * u[1] * SCALE / 2
        return (jump + D_B @ b.gradient + D_A @ a.gradient) / SCALE

    answer = root(balance, [(x_left[1] + x_right[1]) / 2, 0.0], tol=1e-13)
    assert np.max(np.abs(answer.fun)) < 1e-10
    a, b = sides(answer.x)
    return SimpleNamespace(a=a, b=b, eta=answer.x[1] * SCALE, x2=answer.x[0],
                           left=x_left, right=x_right)


# Independent finite-difference couple, closed by global mass conservation.
CELLS, REACH = 500, 0.9


def numeric_side(sign, eta, x_int, x_end, law):
    lam = np.linspace(eta, eta + sign * REACH, CELLS + 1)
    h = lam[1] - lam[0]
    x = x_end + (x_int - x_end) * np.exp(-np.abs(lam - eta) / 0.1)[:, None]
    n = CELLS - 1
    drift = (lam[1:-1] / (4 * h))[:, None, None] * np.eye(2)
    for _ in range(100):
        D = law((x[1:] + x[:-1]) / 2) / h**2
        low, up, mid = D[:-1] - drift, D[1:] + drift, -(D[:-1] + D[1:])
        band, rhs = np.zeros((7, 2 * n)), np.zeros((n, 2))
        for shift, block in ((-1, low), (0, mid), (1, up)):
            j = np.arange(max(0, -shift), n - max(0, shift))
            for i in range(2):
                for k in range(2):
                    band[3 + i - k - 2 * shift, 2 * (j + shift) + k] = block[j, i, k]
        rhs[0] -= low[0] @ x_int
        rhs[-1] -= up[-1] @ x_end
        inner = solve_banded((3, 3), band, rhs.ravel()).reshape(n, 2)
        new = np.vstack([x_int, inner, x_end])
        change = np.max(np.abs(new - x))
        x = new
        if change < 1e-11:
            break
    assert change < 1e-8
    return x, abs(h)


def numeric_couple(couple, variable):
    law_a = darken if variable else lambda x: np.broadcast_to(D_A, (len(x), 2, 2))
    law_b = darken if variable else lambda x: np.broadcast_to(D_B, (len(x), 2, 2))

    def profiles(u):
        xa, xb = tie_line(u[0])
        eta = u[1] * SCALE
        return (numeric_side(-1, eta, xa, couple.left, law_a),
                numeric_side(1, eta, xb, couple.right, law_b))

    def conservation(u):
        total = u[1] * SCALE * (couple.left - couple.right)
        for (x, h), end in zip(profiles(u), (couple.left, couple.right)):
            dev = x - end
            total = total + h * (dev.sum(axis=0) - (dev[0] + dev[-1]) / 2)
        return total / SCALE

    answer = root(conservation, [couple.x2, couple.eta / SCALE],
                  options={"eps": 1e-9, "xtol": 1e-8})
    assert np.max(np.abs(answer.fun)) < 1e-6
    result = SimpleNamespace(x2=answer.x[0], eta=answer.x[1] * SCALE)
    for name, (x, h), c in zip("ab", profiles(answer.x), (K, 1 / K)):
        g = excess(x, c)
        slope = (-3 * g[0] + 4 * g[1] - g[2]) / (2 * h)
        setattr(result, name, SimpleNamespace(slope=slope, peak=np.max(g[1:])))
    return result


def switch_point(flag, low, high, steps):
    first = flag(low)
    assert flag(high) != first
    for _ in range(steps):
        middle = (low + high) / 2
        if flag(middle) == first:
            low = middle
        else:
            high = middle
    return (low + high) / 2


# Random two-mode profiles: closed-form peak and slope rule against a scan.
rng = np.random.default_rng(7)
distance = np.concatenate([[0.0], np.geomspace(1e-6, 14, 3000)])
shrinking = growing_entries = missed = 0
for _ in range(1500):
    d = np.array([1.0, rng.uniform(0.05, 0.8)])
    A = rng.uniform(-1, 1, 2)
    m0 = rng.uniform(-1.5, 1.5)
    if A.sum() > -0.05:
        continue
    scan = np.max(mode_shape(m0 + distance, d, m0) @ A)
    peak, _where = stationary_peak(A, d, m0)
    assert abs(max(peak, 0) - max(scan, 0)) < 1e-4
    slope = A @ mode_rate(d, m0)
    if m0 >= 0 and abs(slope) > 0.02:
        shrinking += 1
        assert (scan > 1e-8) == (slope > 0)
    if m0 < 0 and scan > 1e-4:
        growing_entries += 1
        missed += slope < 0
assert shrinking > 100 and missed > 0

# Family 1: component 2 in the alpha end varies.
BETA_END, ALPHA_X1 = (0.75, 0.05), 0.05


def family1(p):
    return solve_couple((ALPHA_X1, p), BETA_END)


onset1 = switch_point(lambda p: family1(p).a.peak > 0, 0.10, 0.70, 40)
slope_onset1 = brentq(lambda p: family1(p).a.slope, 0.10, 0.70, xtol=1e-12)
assert abs(onset1 - slope_onset1) < 1e-5
assert family1(onset1).eta < 0                 # alpha shrinks

# Family 2: component 1 in the beta end varies.
ALPHA_END, BETA_X2 = (0.05, 0.65), 0.05


def family2(u):
    return solve_couple(ALPHA_END, (u, BETA_X2))


onset2 = switch_point(lambda u: family2(u).b.peak > 0, 0.58, 0.80, 40)
at_onset2 = family2(onset2)
assert at_onset2.eta < 0 and at_onset2.b.slope < 0   # beta grows, slope misses
assert at_onset2.b.where - at_onset2.b.m0 > 1e-3     # contact is detached

p0, u0 = round(onset1, 2), round(onset2, 3)
cases = [("A below", family1(p0 - 0.05)), ("B above", family1(p0 + 0.05)),
         ("C far above", family1(0.70)), ("D clean beta", family2(u0 + 0.01)),
         ("E detached", family2(u0 - 0.01))]
A_case, B_case, C_case, D_case, E_case = [item[1] for item in cases]
assert A_case.a.peak <= 0 < B_case.a.peak and C_case.a.peak > 0
assert D_case.b.peak <= 0 < E_case.b.peak and E_case.b.slope < 0

fd_error = np.zeros(3)
for _name, couple in cases:
    number = numeric_couple(couple, False)
    errors = [abs(number.x2 - couple.x2), abs(number.eta - couple.eta) / SCALE]
    peak_errors = []
    for exact, approx in ((couple.a, number.a), (couple.b, number.b)):
        assert (exact.peak > 0) == (approx.peak > 0)
        peak_errors.append(abs(max(exact.peak, 0) - max(approx.peak, 0)))
    fd_error = np.maximum(fd_error, errors + [max(peak_errors)])
assert np.all(fd_error < [5e-4, 2e-3, 5e-4])

# Time-dependent diffusion equation, by finite differences in space and time.
time, step = ROOT_TIME**2, 0.5
for side in (C_case.a, C_case.b):
    def field(m_um, seconds):
        return composition(side, m_um / np.sqrt(seconds))
    spot = (side.m0 + 0.06) * ROOT_TIME
    dt = 1e-3 * time
    lhs = (field(spot, time + dt) - field(spot, time - dt)) / (2 * dt)
    rhs = side.D @ (field(spot + step, time) - 2 * field(spot, time)
                    + field(spot - step, time)) / step**2
    assert np.max(np.abs(lhs - rhs)) < 2e-3 * np.max(np.abs(lhs))

# Driving force by direct minimization over the composition of the new phase.
for side in (C_case.a, E_case.b):
    parent = full(composition(side, side.where))
    assert K @ parent > 1 and (1 / K) @ parent > 1   # inside two-phase field

    def nucleus(theta):
        y = np.exp(np.append(theta, 0.0))
        return y / y.sum()

    def energy(theta):
        y = nucleus(theta)
        return y @ (np.log(y) - np.log(side.c) - np.log(parent))

    best = minimize(energy, [0.0, 0.0], method="BFGS", options={"gtol": 1e-7})
    assert abs(best.fun + np.log1p(side.peak)) < 1e-7
    expected = side.c * parent / (side.c @ parent)
    assert np.max(np.abs(nucleus(best.x) - expected)) < 1e-4


def g_at(side, m):
    return float(mode_shape(m, side.d, side.m0) @ side.A)


def zone_end(side):
    return brentq(lambda m: g_at(side, m), side.where, side.where + 2.0)


entry_E = brentq(lambda m: g_at(E_case.b, m), E_case.b.m0 + 1e-6, E_case.b.where)

# Neglected effects: local diffusion matrix and capillarity.
variable_onset1 = brentq(
    lambda p: numeric_couple(family1(p), True).a.slope, 0.10, 0.70, xtol=1e-4)
variable_onset2 = switch_point(
    lambda u: numeric_couple(family2(u), True).b.peak > 0, 0.58, 0.80, 11)
variable_at2 = numeric_couple(family2(variable_onset2), True)
drive = BOLTZ * TEMPERATURE * np.log1p(C_case.a.peak)
radius = 2 * GAMMA * ATOM_VOLUME / drive
barrier = 16 * np.pi * GAMMA**3 * ATOM_VOLUME**2 / (3 * drive**2)


def show_peak(value):
    return f"{value:.6f}" if np.isfinite(value) else "none"


print("Partition ratios K1 K2 K3:", *K)
print("Tracer diffusivities 1 2 3 (um^2/s):", *TRACER)
print(f"Temperature {TEMPERATURE:.0f} K; anneal {HOURS:.0f} h")
print("Reference alpha, beta (x1 x2):", np.round(REF_A, 4), np.round(REF_B, 4))
for name, D in (("alpha", D_A), ("beta", D_B)):
    print(f"D {name} 11 12 21 22 (um^2/s):", *[f"{v:.5f}" for v in D.ravel()])
    print(f"  eigenvalues (um^2/s):", *[f"{v:.6f}" for v in eigenmodes(D)[0]])
print(f"Family 1: alpha end x1={ALPHA_X1}, beta end={BETA_END}")
print(f"  onset alpha-end x2: stationary test {onset1:.6f}, slope {slope_onset1:.6f}")
print(f"Family 2: alpha end={ALPHA_END}, beta end x2={BETA_X2}")
print(f"  onset beta-end x1: {onset2:.6f}; g slope there "
      f"{at_onset2.b.slope:.4f} s^0.5/um")
print(f"  contact distance from interface: "
      f"{(at_onset2.b.where - at_onset2.b.m0) * ROOT_TIME:.2f} um")
for name, q in cases:
    print(f"Couple {name}: ends {np.round(q.left, 4)} {np.round(q.right, 4)}")
    print(f"  interface alpha {np.round(q.a.x_int, 5)} beta {np.round(q.b.x_int, 5)}")
    print(f"  eta {q.eta:.6f} um/s^0.5; displacement {q.eta * ROOT_TIME:.2f} um")
    print(f"  g slopes alpha, beta (s^0.5/um): {q.a.slope:.4f}, {q.b.slope:.4f}")
    print(f"  top stationary g alpha, beta: {show_peak(q.a.peak)}, {show_peak(q.b.peak)}")
for name, q in (("B", B_case), ("C", C_case)):
    print(f"{name} alpha: peak at {(q.a.where - q.a.m0) * ROOT_TIME:.2f} um, zone "
          f"ends at {(zone_end(q.a) - q.a.m0) * ROOT_TIME:.2f} um from interface")
print(f"E beta: zone from {(entry_E - E_case.b.m0) * ROOT_TIME:.2f} to "
      f"{(zone_end(E_case.b) - E_case.b.m0) * ROOT_TIME:.2f} um, peak at "
      f"{(E_case.b.where - E_case.b.m0) * ROOT_TIME:.2f} um from interface")
print(f"Random growing-phase entries: {growing_entries}; missed by slope: {missed}")
print(f"Largest finite-difference gaps: tie x2 {fd_error[0]:.1e}, "
      f"eta/scale {fd_error[1]:.1e}, peak g {fd_error[2]:.1e}")
print(f"Local-D onset 1: {variable_onset1:.4f}; shift {variable_onset1 - onset1:+.4f}")
print(f"Local-D onset 2: {variable_onset2:.4f}; shift {variable_onset2 - onset2:+.4f}")
print(f"  local-D g slope at onset 2: {variable_at2.b.slope:.4f} s^0.5/um")
print(f"C driving force: {drive / CHARGE * 1000:.4f} meV/atom")
print(f"Rough inputs: interface {GAMMA} J/m^2, atom {ATOM_VOLUME * 1e27:.3f} nm^3")
print(f"C critical radius {radius * 1e9:.2f} nm; homogeneous barrier "
      f"{barrier / (BOLTZ * TEMPERATURE):.3g} kT")
print("PASS")
```

It prints:

```
Partition ratios K1 K2 K3: 3.0 1.0 0.5
Tracer diffusivities 1 2 3 (um^2/s): 0.01 0.001 0.002
Temperature 1500 K; anneal 100 h
Reference alpha, beta (x1 x2): [0.14 0.3 ] [0.42 0.3 ]
D alpha 11 12 21 22 (um^2/s): 0.00888 0.00014 -0.00240 0.00130
  eigenvalues (um^2/s): 0.008835 0.001345
D beta 11 12 21 22 (um^2/s): 0.00664 0.00042 -0.00240 0.00130
  eigenvalues (um^2/s): 0.006444 0.001496
Family 1: alpha end x1=0.05, beta end=(0.75, 0.05)
  onset alpha-end x2: stationary test 0.462932, slope 0.462932
Family 2: alpha end=(0.05, 0.65), beta end x2=0.05
  onset beta-end x1: 0.651604; g slope there -0.5445 s^0.5/um
  contact distance from interface: 54.45 um
Couple A below: ends [0.05 0.41] [0.75 0.05]
  interface alpha [0.14907 0.25466] beta [0.4472  0.25466]
  eta -0.030751 um/s^0.5; displacement -18.45 um
  g slopes alpha, beta (s^0.5/um): -0.3022, -1.4955
  top stationary g alpha, beta: none, none
Couple B above: ends [0.05 0.51] [0.75 0.05]
  interface alpha [0.12915 0.35423] beta [0.38746 0.35423]
  eta -0.045863 um/s^0.5; displacement -27.52 um
  g slopes alpha, beta (s^0.5/um): 0.2555, -1.2982
  top stationary g alpha, beta: 0.001333, none
Couple C far above: ends [0.05 0.7 ] [0.75 0.05]
  interface alpha [0.07764 0.61182] beta [0.23291 0.61182]
  eta -0.095684 um/s^0.5; displacement -57.41 um
  g slopes alpha, beta (s^0.5/um): 0.9609, -1.3360
  top stationary g alpha, beta: 0.011195, none
Couple D clean beta: ends [0.05 0.65] [0.662 0.05 ]
  interface alpha [0.09648 0.5176 ] beta [0.28944 0.5176 ]
  eta -0.063885 um/s^0.5; displacement -38.33 um
  g slopes alpha, beta (s^0.5/um): 0.8945, -0.6472
  top stationary g alpha, beta: 0.011615, -0.009035
Couple E detached: ends [0.05 0.65] [0.642 0.05 ]
  interface alpha [0.09799 0.51003] beta [0.29398 0.51003]
  eta -0.059510 um/s^0.5; displacement -35.71 um
  g slopes alpha, beta (s^0.5/um): 0.9171, -0.4430
  top stationary g alpha, beta: 0.012685, 0.008686
B alpha: peak at 6.28 um, zone ends at 12.70 um from interface
C alpha: peak at 16.59 um, zone ends at 45.58 um from interface
E beta: zone from 32.71 to 75.22 um, peak at 56.32 um from interface
Random growing-phase entries: 32; missed by slope: 8
Largest finite-difference gaps: tie x2 1.7e-05, eta/scale 1.9e-05, peak g 8.7e-06
Local-D onset 1: 0.4854; shift +0.0224
Local-D onset 2: 0.6385; shift -0.0131
  local-D g slope at onset 2: -0.6414 s^0.5/um
C driving force: 1.4391 meV/atom
Rough inputs: interface 0.2 J/m^2, atom 0.011 nm^3
C critical radius 19.08 nm; homogeneous barrier 1.47e+04 kT
PASS
```
